**Scissor and quasiparticle corrections at a model Si/SiO2 junction**

The program tests the relation VBO_QP = VBO_KS + dv(Si) − dv(oxide), where VBO is the valence-band offset, KS means Kohn–Sham, QP means quasiparticle and dv is the shift of a valence edge. It diagonalizes an 802-site ring and asserts that the edges deep in each material agree within 5 meV with separate Bloch calculations plus the assigned shifts. It also asserts that all projected corrections leave the density unchanged to numerical precision, while a local potential on the oxide cations does not. With the same final gaps, conduction scissors keep the offset at 2.70 eV and separate valence shifts give 4.40 eV; the photoemission thresholds are 6.20 and 4.50 eV. PBE calculations for disilane and water show unequal differences between orbital and ionization energies, as a molecular indication only. The formulas for image-force lowering, tunnelling and the interface dipole are compared with numerical minimization or integration. The estimated sizes of the listed neglected effects sum to 1.15 eV, below the 1.70 eV change in offset; this sum is not a bound on all errors of a real interface.

## Check in Python

```python
"""
Result under test: at a gapped Si/SiO2 junction a scissor acting only on empty
states leaves the density and the valence-band offset (VBO) unchanged, whereas
  VBO_QP = VBO_KS + dv(Si) - dv(oxide)
when the valence edges get separate quasiparticle (QP) shifts dv.
KS = Kohn-Sham; VBO > 0 means the Si valence edge is above the oxide one.
Pv, Pc project on filled and empty KS states; dc is a conduction-edge shift.
The junction is a ring of alternating anion and cation sites, one orbital each.
Energies are in eV unless a name or comment says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from pyscf import gto, dft

# ---------- model parameters (round, of rough Si/SiO2 size) ----------
gap_si, gap_ox, vbo_ks = 0.6, 6.0, 2.7
dv_si, dc_si, dv_ox, dc_ox = -0.4, 0.1, -2.1, 0.8
open_si, open_ox = dc_si - dv_si, dc_ox - dv_ox
hop = 1.0
n_half = 401                       # sites in each material
n_sites = 2 * n_half
n_filled = n_sites // 2            # filled states per spin

site = np.arange(n_sites)
in_si = site < n_half
in_ox = ~in_si
anion = site % 2 == 0
onsite = np.where(in_si, np.where(anion, 0.0, gap_si),
                  np.where(anion, -vbo_ks, -vbo_ks + gap_ox))
h_ks = np.diag(onsite)
h_ks[site, (site + 1) % n_sites] = hop
h_ks[(site + 1) % n_sites, site] = hop
quarter = n_half // 4
mid_si = slice(quarter, n_half - quarter)
mid_ox = slice(n_half + quarter, n_sites - quarter)


def analyse(h):
    """Edges (Si v, Si c, oxide v, oxide c) of states living deep in each
    material, the site density per spin, and the filled eigenvectors."""
    energy, vec = np.linalg.eigh(h)
    filled = site < n_filled
    edges = []
    for window in (mid_si, mid_ox):
        deep = np.sum(vec[window] ** 2, axis=0) > 0.4
        edges += [energy[deep & filled].max(), energy[deep & ~filled].min()]
    occ = vec[:, :n_filled]
    return np.array(edges), np.sum(occ ** 2, axis=1), occ


def bloch_edges(e_anion, e_cation):
    """Valence top and conduction bottom of one infinite material."""
    bands = []
    for k in np.linspace(-np.pi, np.pi, 401):
        off = hop * (1 + np.exp(-1j * k))
        bands.append(np.linalg.eigvalsh(
            np.array([[e_anion, off], [np.conj(off), e_cation]])))
    bands = np.array(bands)
    return [bands[:, 0].max(), bands[:, 1].min()]


bulk = np.array(bloch_edges(0.0, gap_si)
                + bloch_edges(-vbo_ks, -vbo_ks + gap_ox))
edges_ks, density_ks, occ_ks = analyse(h_ks)
edge_tol = 0.005                   # finite-length quantization of the ring
assert np.allclose(edges_ks, bulk, atol=edge_tol)
p_v = occ_ks @ occ_ks.T
p_c = np.eye(n_sites) - p_v


def corrected(v_si, c_si, v_ox, c_ox):
    """KS Hamiltonian plus region-wise shifts inside filled/empty spaces."""
    a = np.where(in_si, v_si, v_ox)
    b = np.where(in_si, c_si, c_ox)
    h = h_ks + p_v @ (a[:, None] * p_v) + p_c @ (b[:, None] * p_c)
    return 0.5 * (h + h.T)


cases = {
    "KS": (0.0, 0.0, 0.0, 0.0),
    "oxide scissor": (0.0, 0.0, 0.0, open_ox),
    "both scissors": (0.0, open_si, 0.0, open_ox),
    "common dv": (dv_ox, dv_ox + open_si, dv_ox, dc_ox),
    "separate dv": (dv_si, dc_si, dv_ox, dc_ox),
}
result, density_change = {}, {}
for name, shifts in cases.items():
    edges, density, occ = analyse(corrected(*shifts))
    assert np.allclose(edges, bulk + np.array(shifts), atol=edge_tol), name
    density_change[name] = np.abs(density - density_ks).max()
    assert density_change[name] < 1e-9, name
    if "scissor" in name:
        assert abs(edges[0] - edges_ks[0]) < 1e-9
        assert abs(edges[2] - edges_ks[2]) < 1e-9
    vbo = edges[0] - edges[2]
    result[name] = dict(gap_si=edges[1] - edges[0], gap_ox=edges[3] - edges[2],
                        vbo=vbo, cbo=edges[3] - edges[1],
                        threshold=edges[3] - edges[0])

# Contrast: a local potential on oxide cations is not a scissor.
h_local = h_ks + np.diag(np.where(in_ox & ~anion, open_ox, 0.0))
local_change = np.abs(analyse(h_local)[1] - density_ks).max()
assert local_change > 0.01

wrong, right = result["both scissors"], result["separate dv"]
assert abs(wrong["gap_ox"] - right["gap_ox"]) < 2 * edge_tol
assert abs(wrong["gap_si"] - right["gap_si"]) < 2 * edge_tol
offset_change = right["vbo"] - wrong["vbo"]
assert abs(offset_change - (dv_si - dv_ox)) < 2 * edge_tol

# ---------- molecules: PBE orbital energy against PBE ionization ----------
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]


def pbe_run(atoms, charge):
    mol = gto.M(atom=atoms, basis="def2-svp", charge=charge, spin=charge,
                unit="Angstrom", verbose=0)
    mf = dft.UKS(mol) if charge else dft.RKS(mol)
    mf.xc = "pbe"
    mf.grids.level = 2
    mf.chkfile = None
    mf.kernel()
    assert mf.converged
    return mf


def removal_shift(atoms):
    neutral, cation = pbe_run(atoms, 0), pbe_run(atoms, 1)
    homo = neutral.mo_energy[neutral.mo_occ > 0].max() * hartree_ev
    ionization = (cation.e_tot - neutral.e_tot) * hartree_ev
    return homo, ionization, -ionization - homo


si_si, si_h, tilt = 2.34, 1.49, np.radians(70.0)
disilane = []
for sign, turn in ((1, 0.0), (-1, np.pi / 3)):
    disilane.append(("Si", (0.0, 0.0, sign * si_si / 2)))
    for j in range(3):
        phi = turn + 2 * np.pi * j / 3
        disilane.append(("H", (si_h * np.sin(tilt) * np.cos(phi),
                               si_h * np.sin(tilt) * np.sin(phi),
                               sign * (si_si / 2 + si_h * np.cos(tilt)))))
o_h, half_angle = 0.96, np.radians(104.5 / 2)
water = [("O", (0.0, 0.0, 0.0))] + [
    ("H", (s * o_h * np.sin(half_angle), 0.0, o_h * np.cos(half_angle)))
    for s in (1, -1)]
mol_si, mol_o = removal_shift(disilane), removal_shift(water)
assert mol_o[2] < mol_si[2] - 1.0 and mol_si[2] < 0

# ---------- effects left out, for a field of 1 MV/cm and 300 K ----------
field = 1e8                        # V/m in the oxide
temperature = 300.0                # K
eps_opt, eps_static, eps_si = 2.1, 3.9, 11.7
mass_ratio = 0.5                   # rough oxide electron mass / free mass
escape_depth = 1.5e-9              # m, rough
drift_per_k = 2e-4                 # eV/K, rough mean edge drift
transfer, arm, cell = 0.01, 1e-10, 0.384e-9   # electrons, m, m
shift_error = 0.3                  # eV per valence edge, rough

image_factor = (eps_si - eps_opt) / (eps_si + eps_opt)
image = np.sqrt(image_factor * sc.e * field
                / (4 * np.pi * sc.epsilon_0 * eps_opt))


def barrier_drop(x_nm):
    x = x_nm * 1e-9
    return (image_factor * sc.e / (16 * np.pi * sc.epsilon_0 * eps_opt * x)
            + field * x)


best = minimize_scalar(barrier_drop, bounds=(0.1, 20), method="bounded")
assert abs(best.fun - image) < 1e-6

# Energy below the top of a triangular barrier where the WKB exponent is one.
mass = mass_ratio * sc.m_e
tunnel = (0.75 * sc.hbar * sc.e * field / np.sqrt(2 * mass)) ** (2 / 3) / sc.e
width = tunnel / field
exponent = quad(lambda u: 2 * width * np.sqrt(
    2 * mass * sc.e * tunnel * (1 - u)) / sc.hbar, 0, 1)[0]
assert abs(exponent - 1) < 1e-6

# Potential step of a charge transfer, checked by integrating Poisson's law.
sheet = transfer * sc.e / cell ** 2
dipole = sheet * arm / sc.epsilon_0
z = np.linspace(-5e-10, 6e-10, 4001)
spread = 0.4e-10
gauss = lambda c: (np.exp(-(z - c) ** 2 / (2 * spread ** 2))
                   / (spread * np.sqrt(2 * np.pi)))
e_field = cumulative_trapezoid(sheet * (gauss(arm) - gauss(0.0)), z,
                               initial=0) / sc.epsilon_0
step = -cumulative_trapezoid(e_field, z, initial=0)[-1]
assert abs(step - dipole) < 1e-5

bending = field * eps_static / eps_si * escape_depth
thermal = sc.k * temperature / sc.e
drift = drift_per_k * temperature
shift_worst = 2 * shift_error
neglected = image + tunnel + dipole + bending + thermal + drift + shift_worst
assert neglected < offset_change


def wavelength_nm(energy_ev):
    return sc.h * sc.c / (energy_ev * sc.e) * 1e9


# ---------- output ----------
print(f"KS inputs: gap Si {gap_si:.1f}, gap oxide {gap_ox:.1f}, "
      f"VBO {vbo_ks:.1f} eV")
print(f"QP shifts Si: valence {dv_si:+.1f}, conduction {dc_si:+.1f} eV")
print(f"QP shifts oxide: valence {dv_ox:+.1f}, conduction {dc_ox:+.1f} eV")
print(f"Gap openings: Si {open_si:.1f}, oxide {open_ox:.1f} eV")
print(f"Ring: {n_sites} sites, hopping {hop:.1f} eV, "
      f"{n_filled} filled states per spin")
print("Edges from ring diagonalization (eV):")
for name, r in result.items():
    print(f" {name}: gap Si {r['gap_si']:.2f}, gap ox {r['gap_ox']:.2f}, "
          f"VBO {r['vbo']:.2f}, CBO {r['cbo']:.2f}, "
          f"threshold {r['threshold']:.2f}")
print(f"Largest ring-minus-Bloch edge error, KS: "
      f"{1e3 * np.abs(edges_ks - bulk).max():.2f} meV")
print(f"Largest density change, all projected shifts: "
      f"{max(density_change.values()):.0e} electrons/site/spin")
print(f"Density change, potential on oxide cations: "
      f"{local_change:.3f} electrons/site/spin")
print(f"VBO change, separate shifts minus scissors: {offset_change:.2f} eV")
print(f"Threshold wavelength, scissors: "
      f"{wavelength_nm(wrong['threshold']):.0f} nm")
print(f"Threshold wavelength, separate shifts: "
      f"{wavelength_nm(right['threshold']):.0f} nm")
print("Molecules, PBE/def2-SVP (eV):")
for name, m in (("disilane", mol_si), ("water", mol_o)):
    print(f" {name}: HOMO {m[0]:.2f}, ionization {m[1]:.2f}, "
          f"shift {m[2]:.2f}")
print(f"Neglected effects at {field / 1e8:.0f} MV/cm, {temperature:.0f} K:")
print(f" inputs: permittivities optical {eps_opt}, static {eps_static}, "
      f"Si {eps_si}; mass ratio {mass_ratio}")
print(f" inputs: escape depth {escape_depth * 1e9:.1f} nm, "
      f"edge drift {drift_per_k * 1e3:.1f} meV/K")
print(f" inputs: transfer {transfer} electron over {arm * 1e9:.1f} nm "
      f"per ({cell * 1e9:.3f} nm)^2")
print(f" image-force lowering {image:.2f} eV at {best.x:.1f} nm")
print(f" tunnelling below barrier top {tunnel:.2f} eV")
print(f" band bending over escape depth {bending:.2f} eV")
print(f" thermal energy {thermal:.3f} eV; edge drift {drift:.2f} eV")
print(f" interface charge transfer {dipole:.2f} eV")
print(f" valence-shift uncertainty {shift_error:.1f} eV per edge, "
      f"worst case {shift_worst:.1f} eV")
print(f" sum of all sizes {neglected:.2f} eV")
print("PASS")
```

Running it gives:

```
KS inputs: gap Si 0.6, gap oxide 6.0, VBO 2.7 eV
QP shifts Si: valence -0.4, conduction +0.1 eV
QP shifts oxide: valence -2.1, conduction +0.8 eV
Gap openings: Si 0.5, oxide 2.9 eV
Ring: 802 sites, hopping 1.0 eV, 401 filled states per spin
Edges from ring diagonalization (eV):
 KS: gap Si 0.60, gap ox 6.00, VBO 2.70, CBO 2.70, threshold 3.30
 oxide scissor: gap Si 0.60, gap ox 8.90, VBO 2.70, CBO 5.60, threshold 6.20
 both scissors: gap Si 1.10, gap ox 8.90, VBO 2.70, CBO 5.10, threshold 6.20
 common dv: gap Si 1.10, gap ox 8.90, VBO 2.70, CBO 5.10, threshold 6.20
 separate dv: gap Si 1.10, gap ox 8.90, VBO 4.40, CBO 3.40, threshold 4.50
Largest ring-minus-Bloch edge error, KS: 0.40 meV
Largest density change, all projected shifts: 2e-15 electrons/site/spin
Density change, potential on oxide cations: 0.038 electrons/site/spin
VBO change, separate shifts minus scissors: 1.70 eV
Threshold wavelength, scissors: 200 nm
Threshold wavelength, separate shifts: 275 nm
Molecules, PBE/def2-SVP (eV):
 disilane: HOMO -7.26, ionization 10.39, shift -3.13
 water: HOMO -6.21, ionization 12.37, shift -6.16
Neglected effects at 1 MV/cm, 300 K:
 inputs: permittivities optical 2.1, static 3.9, Si 11.7; mass ratio 0.5
 inputs: escape depth 1.5 nm, edge drift 0.2 meV/K
 inputs: transfer 0.01 electron over 0.1 nm per (0.384 nm)^2
 image-force lowering 0.22 eV at 1.1 nm
 tunnelling below barrier top 0.08 eV
 band bending over escape depth 0.05 eV
 thermal energy 0.026 eV; edge drift 0.06 eV
 interface charge transfer 0.12 eV
 valence-shift uncertainty 0.3 eV per edge, worst case 0.6 eV
 sum of all sizes 1.15 eV
PASS
```
